# Biaxial Strain in a Germanium Film from Its Light-Hole Absorption Edge: verification in Python

```python
"""
Strain of a (001) germanium film from its light-hole absorption edge.

Result under test (first order in strain):
    shift_lh = [a*(2 - nu) + b*(1 + nu)] * strain,   nu = 2*C11_inverse*C12
where C11_inverse = 1/C11 and
    strain   : equal in-plane biaxial strain, positive in tension
    shift_lh : change of the direct light-hole edge, negative for a redshift
    a        : deformation potential of the direct gap (conduction - valence)
    b        : shear deformation potential of the valence band
    C11, C12 : cubic elastic constants; the film surface is free of stress
The formula is compared with a numerical minimum of the elastic energy and
with diagonalization of the six p-like valence states with spin-orbit coupling.
Energies are in eV, lengths in nm, elastic constants in GPa.
"""
import numpy as np
from scipy import constants as const
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq, minimize
from scipy.special import ai_zeros

# Rough typical values for germanium at room temperature
a_gap, b_shear = -9.0, -1.9
C11, C12, C44 = 129.0, 48.0, 67.0
spin_orbit, direct_gap = 0.29, 0.80
observed_shift = -0.030

# ---------- derived formulas ----------
nu = 2 * C12 / C11
slope_hydro = a_gap * (2 - nu)
slope_shear = b_shear * (1 + nu)
slope_lh = slope_hydro + slope_shear
slope_hh = slope_hydro - slope_shear
strain = observed_shift / slope_lh
modulus = C11 + C12 - 2 * C12**2 / C11

# ---------- elasticity from the full stiffness tensor ----------
d = np.eye(3)
cubic = np.zeros((3, 3, 3, 3))
for i in range(3):
    cubic[i, i, i, i] = 1.0
stiffness = (C12 * np.einsum('ij,kl->ijkl', d, d)
             + C44 * (np.einsum('ik,jl->ijkl', d, d)
                      + np.einsum('il,jk->ijkl', d, d))
             + (C11 - C12 - 2 * C44) * cubic)


def strain_tensor(free):
    """Unit in-plane strain with free components zz, xz, yz."""
    zz, xz, yz = free
    return np.array([[1.0, 0.0, xz], [0.0, 1.0, yz], [xz, yz, zz]])


def elastic_energy(free):
    e = strain_tensor(free)
    return 0.5 * np.einsum('ij,ijkl,kl', e, stiffness, e) / C11


relaxed = minimize(elastic_energy, [0.3, 0.2, -0.1], method='BFGS',
                   options={'gtol': 1e-7}).x
stress = np.einsum('ijkl,kl->ij', stiffness, strain_tensor(relaxed))
# finite-difference gradients limit the minimum to about 1e-7
assert np.allclose(relaxed, [-nu, 0, 0], atol=1e-5)
assert abs(stress[0, 0] / modulus - 1) < 1e-5

# ---------- six valence states: X, Y, Z times spin ----------
L = np.zeros((3, 3, 3), complex)
for i, j, k in [(0, 1, 2), (1, 2, 0), (2, 0, 1)]:
    L[i, j, k], L[i, k, j] = -1j, 1j
pauli = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
H_so = spin_orbit / 3 * sum(np.kron(L[i], pauli[i]) for i in range(3))


def valence_states(s):
    """Energies and states at zone centre; numerically relaxed normal strain.
    The hydrostatic valence shift is counted in the gap potential a."""
    e = np.array([s, s, relaxed[0] * s])
    along, across = 2 * b_shear, -b_shear
    orbital = [along * e[i] + across * (e.sum() - e[i]) for i in range(3)]
    H = H_so + np.kron(np.diag(orbital), np.eye(2))
    energy, vec = np.linalg.eigh(H)
    return energy - spin_orbit / 3, vec


def edge_shifts(s):
    """Shifts of the upper and second valence pair edges."""
    energy, _ = valence_states(s)
    hydro = a_gap * (2 + relaxed[0]) * s
    return hydro - energy[5], hydro - energy[3]


def x_weight(vec, pair):
    """Mean X-orbital weight of a Kramers pair."""
    return np.sum(abs(vec[0:2, pair])**2) / 2


LH, HH = [4, 5], [2, 3]          # order of the pairs in tension
tiny = 1e-6
upper, second = edge_shifts(tiny)
# second-order strain terms are of relative size 1e-5 here
assert abs(upper / tiny / slope_lh - 1) < 1e-4
assert abs(second / tiny / slope_hh - 1) < 1e-4
vec_small = valence_states(tiny)[1]
weight_lh, weight_hh = x_weight(vec_small, LH), x_weight(vec_small, HH)
assert abs(weight_lh - 1 / 6) < 1e-4 and abs(weight_hh - 1 / 2) < 1e-4
# compression must put the heavy hole on top
assert abs(x_weight(valence_states(-tiny)[1], [4, 5]) - 1 / 2) < 1e-4

# ---------- size of the nonlinear term from split-off mixing ----------
strain_full = brentq(lambda s: edge_shifts(s)[0] - observed_shift, 1e-5, 0.01)
Q = -slope_shear * strain
split_off_term = 2 * Q**2 / spin_orbit
extra_redshift = observed_shift - edge_shifts(strain)[0]
# the next order is smaller by Q/spin_orbit, about two percent
assert abs(extra_redshift / split_off_term - 1) < 0.05
assert abs(strain_full / strain - 1) < 0.02
assert abs(100 * strain - 0.2) < 0.02
vec_film = valence_states(strain)[1]
ratio_film = x_weight(vec_film, HH) / x_weight(vec_film, LH)

# ---------- spread from the deformation potentials ----------
a_range, b_range = (-8.0, -10.0), (-1.9, -2.9)
spread = [observed_shift / (a * (2 - nu) + b * (1 + nu))
          for a in a_range for b in b_range]

# ---------- field, exciton and confinement ----------
reduced_mass, permittivity = 0.02, 16.0
thickness, field_kV_cm = 1000.0, 5.0
field = field_kV_cm * 1e-4       # eV/nm for one elementary charge
kinetic = (const.hbar**2 / (2 * reduced_mass * const.m_e)
           / const.e * 1e18)
coulomb = const.e / (4 * np.pi * const.epsilon_0 * permittivity) * 1e9
rydberg = const.value('Rydberg constant times hc in eV')
field_energy = (kinetic * field**2)**(1 / 3)
exciton = rydberg * reduced_mass / permittivity**2
confinement = kinetic * (np.pi / thickness)**2


def ground_energy(potential, length, points=4000):
    """Lowest level on (0, length), wave function zero at both ends."""
    h = length / (points + 1)
    r = h * np.arange(1, points + 1)
    diag = 2 * kinetic / h**2 + potential(r)
    off = np.full(points - 1, -kinetic / h**2)
    return eigh_tridiagonal(diag, off, eigvals_only=True,
                            select='i', select_range=(0, 0))[0]


airy_zero = -ai_zeros(1)[0][0]
level_field = ground_energy(lambda r: field * r, 400.0)
level_exciton = ground_energy(lambda r: -coulomb / r, thickness)
level_box = ground_energy(lambda r: 0 * r, thickness)
# grid errors are second order in the spacing, below 1e-3
assert abs(level_field / (airy_zero * field_energy) - 1) < 1e-3
assert abs(-level_exciton / exciton - 1) < 1e-3
assert abs(level_box / confinement - 1) < 1e-3

# ---------- rough sample and reference errors ----------
gap_slope_T, error_T = 0.4e-3, 5.0
gap_slope_Si, silicon = 3.0, 0.001
shift_T, shift_Si = gap_slope_T * error_T, gap_slope_Si * silicon
expansion_difference, cooling = 3e-6, 700.0
thermal_strain = expansion_difference * cooling


def wavelength(energy):
    return const.h * const.c / (energy * const.e) * 1e9


def as_strain(energy):
    """Strain error in percent caused by an energy error."""
    return 100 * abs(energy / slope_lh)


print(f"gap deformation potential a: {a_gap:.1f} eV")
print(f"shear deformation potential b: {b_shear:.1f} eV")
print(f"C11: {C11:.0f} GPa")
print(f"C12: {C12:.0f} GPa")
print(f"spin-orbit splitting: {spin_orbit:.2f} eV")
print(f"unstrained direct gap: {direct_gap:.2f} eV")
print(f"observed light-hole shift: {1e3*observed_shift:.1f} meV")
print(f"strain ratio nu: {nu:.4f}")
print(f"trace factor 2-nu: {2-nu:.4f}")
print(f"tetragonal factor 1+nu: {1+nu:.4f}")
print(f"hydrostatic slope: {slope_hydro:.3f} eV per unit strain")
print(f"shear slope: {slope_shear:.3f} eV per unit strain")
print(f"light-hole slope: {slope_lh:.3f} eV per unit strain")
print(f"heavy-hole slope: {slope_hh:.3f} eV per unit strain")
print(f"in-plane strain, linear: {100*strain:.4f} percent")
print(f"normal strain: {-100*nu*strain:.4f} percent")
print(f"biaxial modulus: {modulus:.1f} GPa")
print(f"in-plane stress: {modulus*strain:.3f} GPa")
print(f"hydrostatic part of shift: {1e3*slope_hydro*strain:.2f} meV")
print(f"shear part of shift: {1e3*slope_shear*strain:.2f} meV")
print(f"heavy-hole edge shift: {1e3*slope_hh*strain:.2f} meV")
print(f"splitting of the two edges: {2e3*Q:.2f} meV")
print(f"strain if edge taken as heavy hole: "
      f"{100*observed_shift/slope_hh:.3f} percent")
print(f"unstrained edge wavelength: {wavelength(direct_gap):.0f} nm")
print(f"light-hole edge wavelength: "
      f"{wavelength(direct_gap+observed_shift):.0f} nm")
print(f"hh/lh strength, small strain: {weight_hh/weight_lh:.3f}")
print(f"hh/lh strength, this film: {ratio_film:.3f}")
print(f"split-off term 2Q^2/Delta: {1e3*split_off_term:.3f} meV")
print(f"extra redshift, six bands: {1e3*extra_redshift:.3f} meV")
print(f"in-plane strain, six bands: {100*strain_full:.4f} percent")
print(f"range of a: {a_range[1]:.1f} to {a_range[0]:.1f} eV")
print(f"range of b: {b_range[1]:.1f} to {b_range[0]:.1f} eV")
print(f"strain range from a and b: {100*min(spread):.3f} to "
      f"{100*max(spread):.3f} percent")
print(f"gap change with temperature: {-1e3*gap_slope_T:.1f} meV/K")
print(f"reference error for {error_T:.0f} K: {1e3*shift_T:.1f} meV, "
      f"{as_strain(shift_T):.3f} percent strain")
print(f"gap change with Si fraction: {gap_slope_Si:.1f} eV")
print(f"blueshift for {100*silicon:.1f} percent Si: {1e3*shift_Si:.1f} meV, "
      f"{as_strain(shift_Si):.3f} percent strain")
print(f"reduced mass: {reduced_mass:.2f} electron masses")
print(f"relative permittivity: {permittivity:.0f}")
print(f"residual field: {field_kV_cm:.1f} kV/cm")
print(f"Franz-Keldysh energy: {1e3*field_energy:.2f} meV, "
      f"{as_strain(field_energy):.3f} percent strain")
print(f"exciton binding: {1e3*exciton:.2f} meV, "
      f"{as_strain(exciton):.4f} percent strain")
print(f"film thickness: {thickness:.0f} nm")
print(f"confinement energy: {1e3*confinement:.4f} meV")
print(f"expansion difference: {1e6*expansion_difference:.1f} per million per K")
print(f"cooling after growth: {cooling:.0f} K")
print(f"thermal mismatch strain: {100*thermal_strain:.2f} percent")
print("finished without a failed check")
```

Output:

```
gap deformation potential a: -9.0 eV
shear deformation potential b: -1.9 eV
C11: 129 GPa
C12: 48 GPa
spin-orbit splitting: 0.29 eV
unstrained direct gap: 0.80 eV
observed light-hole shift: -30.0 meV
strain ratio nu: 0.7442
trace factor 2-nu: 1.2558
tetragonal factor 1+nu: 1.7442
hydrostatic slope: -11.302 eV per unit strain
shear slope: -3.314 eV per unit strain
light-hole slope: -14.616 eV per unit strain
heavy-hole slope: -7.988 eV per unit strain
in-plane strain, linear: 0.2053 percent
normal strain: -0.1527 percent
biaxial modulus: 141.3 GPa
in-plane stress: 0.290 GPa
hydrostatic part of shift: -23.20 meV
shear part of shift: -6.80 meV
heavy-hole edge shift: -16.40 meV
splitting of the two edges: 13.60 meV
strain if edge taken as heavy hole: 0.376 percent
unstrained edge wavelength: 1550 nm
light-hole edge wavelength: 1610 nm
hh/lh strength, small strain: 3.000
hh/lh strength, this film: 3.298
split-off term 2Q^2/Delta: 0.319 meV
extra redshift, six bands: 0.311 meV
in-plane strain, six bands: 0.2032 percent
range of a: -10.0 to -8.0 eV
range of b: -2.9 to -1.9 eV
strain range from a and b: 0.170 to 0.225 percent
gap change with temperature: -0.4 meV/K
reference error for 5 K: 2.0 meV, 0.014 percent strain
gap change with Si fraction: 3.0 eV
blueshift for 0.1 percent Si: 3.0 meV, 0.021 percent strain
reduced mass: 0.02 electron masses
relative permittivity: 16
residual field: 5.0 kV/cm
Franz-Keldysh energy: 7.81 meV, 0.053 percent strain
exciton binding: 1.06 meV, 0.0073 percent strain
film thickness: 1000 nm
confinement energy: 0.0188 meV
expansion difference: 3.0 per million per K
cooling after growth: 700 K
thermal mismatch strain: 0.21 percent
finished without a failed check
```
